# Interlayer couplings of SiC from the energies of four polytypes: verification in Python

```python
"""Inversion of polytype energies for the interlayer couplings of SiC.

Result under test: for E = E0 - J1 c1 - J2 c2 - J3 c3 (energy per bilayer),
  E0 = ( E3C +  E2H + 2 E4H        )/4
  J1 = (-E3C + 2E2H + 2 E4H - 3E6H )/4
  J2 = (-E3C -  E2H + 2 E4H        )/4
  J3 = (-E3C        - 2 E4H + 3E6H )/4
Symbols: spin s = +1 for a stacking step A->B->C->A, -1 for the reverse;
c_n = average of s_i s_(i+n) over the period; q4 = average of the product of
four successive spins; K, J4 = neglected four-spin and fourth-neighbour terms.
Energies are in meV per bilayer (one Si-C pair), relative to 3C.
"""
from itertools import groupby, product
import numpy as np
import sympy as sp
from scipy.constants import e as charge, k as boltzmann

LETTERS = {"3C": "ABC", "2H": "AB", "4H": "ABCB", "6H": "ABCACB",
           "15R": "ABCACBCABACABCB", "9R": "ABCBCACAB", "8H": "ABCABACB"}
FOUR = ["3C", "2H", "4H", "6H"]


def spins_from_letters(word):
    out = []
    for i, letter in enumerate(word):
        step = (ord(word[(i + 1) % len(word)]) - ord(letter)) % 3
        assert step != 0, "equal letters may not be neighbours"
        out.append(1 if step == 1 else -1)
    return tuple(out)


def corr(s, n):
    size = len(s)
    return sp.Rational(sum(s[i] * s[(i + n) % size] for i in range(size)), size)


def four_spin(s):
    size = len(s)
    total = sum(s[i] * s[(i + 1) % size] * s[(i + 2) % size] * s[(i + 3) % size]
                for i in range(size))
    return sp.Rational(total, size)


def energy(s, e0, couplings, k4=0.0):
    """Energy per bilayer by an explicit sum over the ring of spins."""
    size, total = len(s), 0.0
    for i in range(size):
        total += e0
        for n, j in enumerate(couplings, start=1):
            total -= j * s[i] * s[(i + n) % size]
        total -= k4 * (s[i] * s[(i + 1) % size]
                       * s[(i + 2) % size] * s[(i + 3) % size])
    return total / size


def band_lengths(s):
    """Lengths of the bands of equal spin around the ring; empty if no wall."""
    walls = [i for i in range(len(s)) if s[i] != s[i - 1]]
    if not walls:
        return []
    turned = s[walls[0]:] + s[:walls[0]]
    return [len(list(group)) for _, group in groupby(turned)]


spin = {name: spins_from_letters(word) for name, word in LETTERS.items()}

# The linear system, counted from the stacking letters, and its inversion
matrix = sp.Matrix([[1] + [-corr(spin[p], n) for n in (1, 2, 3)] for p in FOUR])
e3c, e2h, e4h, e6h = sp.symbols("e3c e2h e4h e6h")
solved = matrix.LUsolve(sp.Matrix([e3c, e2h, e4h, e6h]))
closed = np.array([[1, 1, 2, 0], [-1, 2, 2, -3],
                   [-1, -1, 2, 0], [-1, 0, -2, 3]]) / 4.0
formula = sp.Matrix([(e3c + e2h + 2*e4h) / 4, (-e3c + 2*e2h + 2*e4h - 3*e6h) / 4,
                     (-e3c - e2h + 2*e4h) / 4, (-e3c - 2*e4h + 3*e6h) / 4])
assert all(sp.simplify(d) == 0 for d in (solved - formula))
determinant = matrix.det()
assert determinant != 0

# Recovery of arbitrary couplings from explicitly summed energies
rng = np.random.default_rng(7)
for _ in range(20):
    true = rng.normal(size=4)
    data = np.array([energy(spin[p], true[0], true[1:]) for p in FOUR])
    assert np.allclose(closed @ data, true, atol=1e-12)
    assert np.allclose(closed @ (data + 5.0), true + [5.0, 0, 0, 0], atol=1e-12)

# Worked example: round inputs at the rough scale of SiC
inputs = np.array([0.0, 6.0, -2.4, -2.0])
numeric = np.array(matrix.tolist(), dtype=float)
result = closed @ inputs
assert np.allclose(result, np.linalg.solve(numeric, inputs), atol=1e-12)
e0, j1, j2, j3 = result
back = np.array([energy(spin[p], e0, (j1, j2, j3)) for p in FOUR])
assert np.allclose(back, inputs, atol=1e-12)

# Error propagation: all sign choices of an error of fixed size
delta = 0.2
shifts = np.array([np.linalg.solve(numeric, inputs + delta * np.array(sg)) - result
                   for sg in product((1, -1), repeat=4)])
rms_error = delta * np.sqrt((closed**2).sum(axis=1))
worst_error = delta * np.abs(closed).sum(axis=1)
assert np.allclose(np.sqrt((shifts**2).mean(axis=0)), rms_error, atol=1e-12)
assert np.allclose(np.abs(shifts).max(axis=0), worst_error, atol=1e-12)

# Hidden terms: K and J4 are absorbed without any misfit
k_test, j4_test = 0.13, -0.29
x_test = k_test + j4_test
full = (j1, j2, j3, j4_test)
seen = np.linalg.solve(numeric, [energy(spin[p], e0, full, k_test) for p in FOUR])
assert np.allclose(seen, [e0 - x_test, j1 - x_test, j2, j3 + x_test], atol=1e-12)
miss = {p: energy(spin[p], e0, full, k_test) - energy(spin[p], seen[0], seen[1:])
        for p in ("15R", "9R", "8H")}
assert abs(miss["15R"]) < 1e-12
assert abs(miss["9R"] - 8 * x_test / 3) < 1e-12
assert abs(miss["8H"] - j4_test) < 1e-12

# Band rule for the four-spin term, over every ring of up to ten spins
for size in range(1, 11):
    for s in product((1, -1), repeat=size):
        bands = band_lengths(s)
        mixed = sum((bands[i] == 1) != (bands[i - 1] == 1)
                    for i in range(len(bands)))
        left = 1 - corr(s, 1) + corr(s, 3) - four_spin(s)
        assert left == sp.Rational(4 * mixed, size)

# Lowest stacking: periods up to eight suffice for a range of three
candidates = [(energy(s, e0, (j1, j2, j3)), s)
              for size in range(1, 9) for s in product((1, -1), repeat=size)]
lowest = min(value for value, _ in candidates)
winners = [s for value, s in candidates if value < lowest + 1e-10]
assert all(set(band_lengths(s)) == {2} for s in winners)
assert abs(lowest - inputs[2]) < 1e-12
for size in range(9, 13):
    assert min(energy(s, e0, (j1, j2, j3))
               for s in product((1, -1), repeat=size)) > lowest - 1e-10

# Intrinsic fault of 3C: one bilayer letter removed from ABCABC...
perfect = (1,) * 30
faulted_letters = "ABC" * 5 + "BC" + "ABC" * 5
open_steps = [1 if (ord(b) - ord(a)) % 3 == 1 else -1
              for a, b in zip(faulted_letters, faulted_letters[1:])]
assert open_steps.count(-1) == 1
faulted = tuple(open_steps)
size = len(faulted)
fault = size * (energy(faulted, e0, (j1, j2, j3))
                - energy(perfect, e0, (j1, j2, j3)))
assert abs(fault - 4 * (j1 + j2 + j3)) < 1e-10
fault_full = size * (energy(faulted, e0, full, k_test)
                     - energy(perfect, e0, full, k_test))
assert abs(fault_full - fault - 8 * k_test - 4 * j4_test) < 1e-10
lattice_nm = 0.308
area_nm2 = np.sqrt(3) / 2 * lattice_nm**2
to_mj_m2 = charge * 1e-3 / (area_nm2 * 1e-18) * 1e3

# Vibrations: six modes per Si-C pair, classical slope 6 kT per unit ln(frequency)
temperature, quantum = 2500.0, 80.0
kt = boltzmann * temperature / charge * 1e3


def free_energy(hw):
    return 6 * (hw / 2 + kt * np.log(-np.expm1(-hw / kt)))


h = 1e-4
slope = (free_energy(quantum * np.exp(h)) - free_energy(quantum * np.exp(-h))) / (2 * h)
assert abs(slope / (6 * kt) - 1) < 0.02  # quantum correction is of order (hw/kT)^2/12
gap = inputs[3] - inputs[2]

for p in FOUR:
    c = [str(corr(spin[p], n)) for n in (1, 2, 3, 4)]
    print(f"{p}: c1, c2, c3, c4 = {', '.join(c)}; q4 = {four_spin(spin[p])}")
print(f"determinant of the system = {determinant}")
print(f"condition number of the system = {np.linalg.cond(numeric):.2f}")
for p, value in zip(FOUR, inputs):
    print(f"input E({p}) - E(3C) = {value:.1f} meV/bilayer")
print(f"assumed error of each energy = {delta:.1f} meV/bilayer")
for name, v, r, w in zip(("E0", "J1", "J2", "J3"), result, rms_error, worst_error):
    print(f"{name} = {v:.3f} meV, rms error {r:.3f} meV, worst error {w:.3f} meV")
for p in ("15R", "9R", "8H"):
    c = [str(corr(spin[p], n)) for n in (1, 2, 3, 4)]
    print(f"{p}: c1, c2, c3, c4 = {', '.join(c)}; q4 = {four_spin(spin[p])}")
    print(f"predicted E({p}) = {energy(spin[p], e0, (j1, j2, j3)):.3f} meV/bilayer")
print(f"lowest energy over all stackings = {lowest:.3f} meV/bilayer")
print(f"band lengths of the lowest stacking = {band_lengths(winners[0])}")
print(f"rough in-plane lattice constant = {lattice_nm:.3f} nm")
print(f"area of the surface cell = {area_nm2:.4f} nm^2")
print(f"3C intrinsic fault energy = {fault:.3f} meV/cell")
print(f"3C intrinsic fault energy = {fault * to_mj_m2:.2f} mJ/m^2")
k_assumed = 0.1
fault_k = size * (energy(faulted, e0, (j1, j2, j3), k_assumed)
                  - energy(perfect, e0, (j1, j2, j3), k_assumed))
seen_k = np.linalg.solve(numeric, [energy(spin[p], e0, (j1, j2, j3), k_assumed)
                                   for p in FOUR])
print(f"assumed four-spin term K = {k_assumed:.1f} meV")
print(f"shift of recovered J1 by K = {seen_k[1] - j1:.3f} meV")
print(f"shift of recovered J3 by K = {seen_k[3] - j3:.3f} meV")
print(f"change of 3C fault energy by K = {fault_k - fault:.3f} meV/cell")
print(f"rough growth temperature = {temperature:.0f} K")
print(f"kT at that temperature = {kt:.1f} meV")
print(f"rough phonon quantum = {quantum:.0f} meV")
print(f"free-energy slope per unit ln(frequency) = {slope:.0f} meV/bilayer")
print(f"energy gap E(6H) - E(4H) = {gap:.2f} meV/bilayer")
print(f"frequency difference that cancels the gap = {100 * gap / slope:.3f} percent")
print("verified")
```

Output:

```
3C: c1, c2, c3, c4 = 1, 1, 1, 1; q4 = 1
2H: c1, c2, c3, c4 = -1, 1, -1, 1; q4 = 1
4H: c1, c2, c3, c4 = 0, -1, 0, 1; q4 = 1
6H: c1, c2, c3, c4 = 1/3, -1/3, -1, -1/3; q4 = -1/3
determinant of the system = 16/3
condition number of the system = 3.08
input E(3C) - E(3C) = 0.0 meV/bilayer
input E(2H) - E(3C) = 6.0 meV/bilayer
input E(4H) - E(3C) = -2.4 meV/bilayer
input E(6H) - E(3C) = -2.0 meV/bilayer
assumed error of each energy = 0.2 meV/bilayer
E0 = 0.300 meV, rms error 0.122 meV, worst error 0.200 meV
J1 = 3.300 meV, rms error 0.212 meV, worst error 0.400 meV
J2 = -2.700 meV, rms error 0.122 meV, worst error 0.200 meV
J3 = -0.300 meV, rms error 0.187 meV, worst error 0.300 meV
15R: c1, c2, c3, c4 = 1/5, -3/5, -3/5, 1/5; q4 = 1/5
predicted E(15R) = -2.160 meV/bilayer
9R: c1, c2, c3, c4 = -1/3, -1/3, 1, -1/3; q4 = -1/3
predicted E(9R) = 0.800 meV/bilayer
8H: c1, c2, c3, c4 = 1/2, 0, -1/2, -1; q4 = 0
predicted E(8H) = -1.500 meV/bilayer
lowest energy over all stackings = -2.400 meV/bilayer
band lengths of the lowest stacking = [2, 2]
rough in-plane lattice constant = 0.308 nm
area of the surface cell = 0.0822 nm^2
3C intrinsic fault energy = 1.200 meV/cell
3C intrinsic fault energy = 2.34 mJ/m^2
assumed four-spin term K = 0.1 meV
shift of recovered J1 by K = -0.100 meV
shift of recovered J3 by K = 0.100 meV
change of 3C fault energy by K = 0.800 meV/cell
rough growth temperature = 2500 K
kT at that temperature = 215.4 meV
rough phonon quantum = 80 meV
free-energy slope per unit ln(frequency) = 1307 meV/bilayer
energy gap E(6H) - E(4H) = 0.40 meV/bilayer
frequency difference that cancels the gap = 0.031 percent
verified
```
